\section*{Why a stable oxide can still dissolve quickly in acid}

\section{One film, two baths}

Take a silica film and dip one half in dilute acid without fluoride, the other half in buffered hydrofluoric acid, both at room temperature. Rough typical etch rates are $10^{-6}$ nm/min in the first bath and $100$ nm/min in the second. The solid is the same in both, and so is its energy of formation from silicon and oxygen. The rates differ by eight powers of ten. Whatever sets the etch rate, it cannot be the formation energy alone.

The belief at issue is that an oxide with a more negative formation energy resists acid better and dissolves more slowly. It has a sensible root. A strongly negative formation energy means that much work is needed to take the oxide back to metal and oxygen gas, and dissolving also takes the solid apart. But acid does not turn the oxide into its elements. It turns it into dissolved species, by way of transition states, and those are the states with which the solid must be compared.

Magnesium oxide and silica make the difference visible. Rough standard formation free energies are $-5.9$ eV per MgO and $-8.8$ eV per SiO$_2$. Per oxygen atom they are $-5.9$ and $-4.4$ eV, so on this scale magnesium oxide is the more stable. Yet in dilute acid it etches at roughly $1$ nm/min, a million times faster than silica. Per formula unit the order of stability is reversed, and the belief would then rank these two oxides correctly. A rule whose verdict depends on how one counts atoms is already in difficulty; the two silica baths do not depend on that choice.

\section{The elements drop out of the driving force}

Let $G(X)$ be the free energy of species $X$, and let $\mu_{\rm Mg}$, $\mu_{\rm O}$ and $\mu_{\rm H}$ be the free energies per atom of magnesium metal, oxygen gas and hydrogen gas. Charged species need one more reference, $\mu_q$ per unit of positive charge. It is fixed by the convention that the aqueous proton has zero formation free energy. The formation free energies are then
\begin{align}
G_f({\rm MgO})&=G({\rm MgO})-\mu_{\rm Mg}-\mu_{\rm O},\\
G_f({\rm Mg^{2+}})&=G({\rm Mg^{2+}})-\mu_{\rm Mg}-2\mu_q,\\
G_f({\rm H_2O})&=G({\rm H_2O})-2\mu_{\rm H}-\mu_{\rm O},\\
G_f({\rm H^+})&=G({\rm H^+})-\mu_{\rm H}-\mu_q=0.
\end{align}
The dissolution reaction is
\begin{equation}
{\rm MgO+2H^+\rightarrow Mg^{2+}+H_2O}.
\end{equation}
Add the formation energies of the products and subtract those of the reactants. The references contribute
\begin{equation}
-(\mu_{\rm Mg}+2\mu_q)-(2\mu_{\rm H}+\mu_{\rm O})
+(\mu_{\rm Mg}+\mu_{\rm O})+2(\mu_{\rm H}+\mu_q)=0 .
\end{equation}
What remains is the difference between the dissolved state and the solid in acid:
\begin{equation}
\Delta G^\circ=G_f({\rm Mg^{2+}})+G_f({\rm H_2O})-G_f({\rm MgO}).
\end{equation}
Suppose the free energy of the metal were raised by $2$ eV with everything else held fixed. The formation energy of the oxide would become $2$ eV more negative, that of the ion would do the same, and $\Delta G^\circ$ would not move. The formation energy does appear in the driving force, but it brings with it a property of the metal that the ion's term removes.

With rough values for the ion ($-4.7$ eV) and water ($-2.5$ eV),
\begin{equation}
\Delta G^\circ=-4.7-2.5+5.9=-1.3\ {\rm eV}.
\end{equation}
Rounding three inputs to $0.1$ eV can shift this by at most $0.15$ eV. For activities $a$ relative to 1 mol/L, each dissolved species adds $kT\ln a$ to its free energy, so
\begin{equation}
\Delta G=\Delta G^\circ+kT\ln\frac{a_{\rm Mg}}{a_{\rm H}^2}.
\end{equation}
At pH 2 and 1 mmol/L of magnesium the fraction is $10^{-3}/10^{-4}=10$. At 298.15 K, $kT=0.0257$ eV, and $\Delta G=-1.3+0.06=-1.24$ eV.

Silica dissolves in plain acid by
\begin{equation}
{\rm SiO_2+2H_2O\rightarrow H_4SiO_4}.
\end{equation}
No proton is consumed, so the pH does not enter this driving force. At saturation $\Delta G=0$, hence $\Delta G^\circ=-kT\ln c_s$. A rough solubility of 2 mmol/L gives $0.16$ eV. At a dissolved concentration of 1 $\mu$mol/L,
\begin{equation}
\Delta G=0.16+kT\ln 10^{-6}=-0.195\ {\rm eV}.
\end{equation}
Silica, too, is driven to dissolve in clean acid. Its slowness there is not a lack of driving force.

\section{Solvation is a separate quantity}

The free energy of the ion depends strongly on the surrounding water. A simple estimate treats the ion as a sphere of radius $r$ and charge $ze$ in a continuum of relative permittivity $\varepsilon$. The field energy outside it is
\begin{align}
W(\varepsilon)&=\int_r^\infty \frac{\varepsilon_0\varepsilon}{2}
\left(\frac{ze}{4\pi\varepsilon_0\varepsilon s^2}\right)^2 4\pi s^2\,ds\\
&=\frac{z^2e^2}{8\pi\varepsilon_0\varepsilon}\int_r^\infty\frac{ds}{s^2}
=\frac{z^2e^2}{8\pi\varepsilon_0\varepsilon r}.
\end{align}
Moving the ion from vacuum into the solvent therefore changes the energy by
\begin{equation}
W(\varepsilon)-W(1)=-\frac{z^2e^2}{8\pi\varepsilon_0 r}
\left(1-\frac1\varepsilon\right).
\end{equation}
For $z=2$, $\varepsilon=78.4$ and a model radius of 0.15 nm this is $-18.95$ eV. At 0.16 nm it is weaker by $1.18$ eV, nearly the whole driving force found above, although nothing about the solid has changed. The continuum picture is crude close to a doubly charged ion, where water is molecular and strongly oriented. It serves here to show the scale and does not enter the value of $\Delta G$.

\section{What the rate compares}

Let dissolution pass through states $0,1,\ldots,n$ with free energies $G_i$, where $0$ is the solid with its reactants and $n$ the dissolved products at their actual concentrations. Step $i$ leads from $i-1$ to $i$ over a transition state of free energy $B_i$. Transition-state theory, assumed here without recrossing, gives the rate constants
\begin{equation}
k_i^+=\nu e^{-(B_i-G_{i-1})/kT},\qquad
k_i^-=\nu e^{-(B_i-G_i)/kT},\qquad \nu=\frac{kT}{h}.
\end{equation}
With occupations $p_i$ and the abbreviation $a_i=p_ie^{G_i/kT}$, the net flux through step $i$ is
\begin{equation}
J=k_i^+p_{i-1}-k_i^-p_i=\nu e^{-B_i/kT}(a_{i-1}-a_i).
\end{equation}
In the steady state $J$ is the same for every step. Multiply by $e^{B_i/kT}$ and sum over $i$; the intermediate $a_i$ cancel in pairs:
\begin{equation}
J\sum_{i=1}^n e^{B_i/kT}=\nu(a_0-a_n).
\end{equation}
If intermediates are dilute, $p_0=1$. The products are a reservoir whose concentration is already contained in $G_n$, so $p_n=1$. Dividing by the sum and taking out $e^{G_0/kT}$ gives
\begin{equation}
J=\nu\,\frac{1-e^{\Delta G/kT}}{\sum_i e^{(B_i-G_0)/kT}},\qquad \Delta G=G_n-G_0 .
\label{flux}
\end{equation}
All states contain the same atoms and charge, so the elemental references cancel in $B_i-G_0$ just as they do in $\Delta G$.

The numerator is the thermodynamic part. It vanishes at equilibrium, is close to $-\Delta G/kT$ for small driving force, and tends to one far downhill. The denominator is the kinetic part. Take four steps with $G_i=(0,\,0.10,\,0.05,\,0.15,\,-0.10)$ eV and $B_i=(0.35,\,0.50,\,0.45,\,0.40)$ eV. With $p_0=p_n=1$, solving the steady-state equations directly gives $J/\nu=2.97\times10^{-9}$, in agreement with (\ref{flux}) to one part in $10^9$. This checks the algebra, not the dilute limit: the intermediates of this chain hold about 4\% of the sites, and requiring the occupations to sum to one lowers the flux to $2.85\times10^{-9}$. Lowering the products from $-0.10$ to $-1.30$ eV with the barriers held fixed raises the flux by about 2\%. A thirteenfold driving force buys almost nothing. Were the transition states to fall along with the products, the rate would follow, but that is a further statement about $B_i$.

The belief does contain a true remark. With $B_i$ and $G_n$ fixed, $J$ is proportional to $e^{G_0/kT}-e^{G_n/kT}$, and therefore
\begin{equation}
\frac{\partial\ln J}{\partial G_0}
=\frac{1}{kT}\,\frac{e^{G_0/kT}}{e^{G_0/kT}-e^{G_n/kT}}
=\frac{1}{kT\,(1-e^{\Delta G/kT})}>0
\end{equation}
for dissolution. Lowering the solid alone by 0.05 eV cuts the flux of the same chain to 0.125 of its value (0.129 if the occupations are made to sum to one). Stability does slow dissolution when it is stability relative to the transition states. Formation energy measures something else.

\section{The two oxides in numbers}

In both plain-acid cases the numerator of (\ref{flux}) is close to one; for silica at 1 $\mu$mol/L it is 0.9995. Write the sum in the denominator as $e^{G^\ddagger/kT}$, and let each completed passage remove a layer of thickness $d$. The etch rate is then $v=d\nu e^{-G^\ddagger/kT}$, or
\begin{equation}
G^\ddagger=kT\ln\frac{d\nu}{v}.
\end{equation}
With $\nu=6.2\times10^{12}$ s$^{-1}$ and $d=0.265$ nm, the rate of 1 nm/min for magnesium oxide gives $G^\ddagger=0.83$ eV. Silica, with $d=0.357$ nm, gives $1.19$ eV in plain acid. For buffered hydrofluoric acid, with the numerator also set to one, it gives $0.72$ eV. These barriers are inferred from the rates and do not predict them; they also absorb reactant concentrations.

If the barrier instead rose one for one with stability per oxygen atom, magnesium oxide would etch more slowly than silica by
\begin{equation}
\frac{(5.9-4.4)\ {\rm eV}}{kT\ln10}\approx25
\end{equation}
powers of ten. The rough rates have it faster by 6.

A plausible chemical reason is that acid attacks through the oxygen atoms, and those of magnesium oxide bind a proton more strongly. The energy released on adding a proton, in a Hartree--Fock calculation with the 3-21G basis, is about 11.9 eV at a corner of a Mg$_4$O$_4$ cube and 7.8 eV at the bridging oxygen of disiloxane, H$_3$Si--O--SiH$_3$. These are gas-phase stand-ins at fixed geometries, and a corner is more exposed than a flat terrace. The values are not converged: at the same geometries the polarised def2-SVP basis gives 11.8 and 7.2 eV, and adding correlation at the MP2 level in that basis gives 11.4 and 7.1 eV. Across these three calculations each number moves by roughly half an eV, while the gap stays between 4.1 and 4.7 eV. Geometry matters as well: letting the protonated Si--O--Si bridge stretch and bend raises the disiloxane value by about 0.8 eV, which still leaves a gap of several eV. The gap supports the explanation but does not establish it for a wet surface. (In the numerical output, ``HF/3-21G'' means Hartree--Fock, while ``buffered HF'' is the etchant.)

How much can dissolve and how fast are again separate questions. Put a 100 nm film on one side of a 300 mm wafer in one litre of initially clean acid. For silica, saturation corresponds to a removed thickness $h_{\max}\approx770$ nm, so the bath can take up the whole film. Since $e^{\Delta G/kT}=c/c_s=h/h_{\max}$,
\begin{equation}
\frac{dh}{dt}=v\left(1-\frac{h}{h_{\max}}\right)
\quad\Rightarrow\quad
t=-\frac{h_{\max}}{v}\ln\left(1-\frac{h}{h_{\max}}\right).
\end{equation}
This gives about 200 years. The magnesium oxide film is gone in 100 minutes at constant rate.

\section{Beside a real etch bath}

The thermochemical values, solubility and rates are rough, and real films depart from the dense, uniform solid assumed here. A tenfold error in a rate moves its inferred barrier by $kT\ln10=0.06$ eV. If 1\% of surface sites were active, the barrier at those sites would be 0.12 eV lower. For proton tunnelling with an assumed 1500 cm$^{-1}$ barrier mode, the simple Wigner factor is about three, but at room temperature so high a frequency lies outside its range and the factor is too small. Averaging the transmission through a symmetric Eckart barrier of the same curvature, with a height between 0.3 and 1.2 eV, gives a factor of roughly 10 to 40, equivalent to 0.06 to 0.10 eV. Together these last two stay below the 0.36 eV between the plain-acid barriers.

A hydroxide layer on magnesium oxide, taken as 0.3 eV more stable, would leave a driving force of $-0.94$ eV. Ionic interactions shift the magnesium ion by about $-0.01$ eV. Diffusion of acid at pH 2 across an assumed boundary layer of 50 $\mu$m, with a proton diffusivity of $9\times10^{-9}$ m$^2$/s, could support roughly 600 nm/min if the electric field set up by the other ions is neglected. In acid without added salt that field can halve the value, but supply still does not limit the assumed rate, and the film consumes about 13\% of the acid. Heating the plain acid to 80~$^\circ$C, with the silica barrier held constant, gives about $0.002$ nm/min. This is probably too high, because it treats the whole free-energy barrier as activation energy; a more typical activation energy of 0.7 eV would give less than $10^{-4}$ nm/min. Either value is far below the room-temperature rate of magnesium oxide. For choosing an etchant, the useful data are therefore rates measured on the actual film in the intended bath and at its temperature; a table of formation energies cannot replace them.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Temperature: 298.15 K
Thermal energy kT: 0.02569 eV
Metal reference shift: 2 eV
Resulting oxide formation shift: -2 eV
Chain flux / (kT/h): 2.9686e-09
Flux ratio, product -1.30 vs -0.10 eV: 1.0208
Flux ratio, solid stabilized 0.05 eV: 0.1250
Born energy, charge 2, radius 0.15 nm: -18.95 eV
Born change, radius 0.15 to 0.16 nm: 1.18 eV
Mg4O4 proton affinity HF/3-21G: 11.88 eV
Disiloxane proton affinity HF/3-21G: 7.76 eV
Rough formation free energy MgO: -5.9 eV
Rough formation free energy Mg2+(aq): -4.7 eV
Rough formation free energy water: -2.5 eV
Rough formation free energy SiO2: -8.8 eV
SiO2 formation free energy per O: -4.4 eV
MgO standard dissolution free energy: -1.30 eV
Worst rounding error of that value: 0.15 eV
MgO drive at pH 2 and 1 mmol/L Mg2+: -1.24 eV
Rough silica solubility: 2 mmol/L
Silica standard dissolution energy: 0.16 eV
Silica drive at 1 umol/L dissolved: -0.195 eV
Silica affinity bracket: 0.9995
Rough MgO rate in dilute acid: 1 nm/min
Rough silica rate in dilute acid: 1e-06 nm/min
Rough silica rate in buffered HF: 100 nm/min
MgO layer thickness: 0.265 nm
Silica layer thickness: 0.357 nm
MgO effective barrier: 0.828 eV
Silica effective barrier in acid: 1.19 eV
Silica effective barrier in buffered HF: 0.717 eV
False rule: MgO slower by decades: 25.4
Rough observation: MgO faster by decades: 6
Film thickness: 100 nm
Silica dissolved at bath saturation: 773 nm
MgO film removal time: 100 min
Silica film removal time: 204 years
MgO drive if surface is hydroxide: -0.941 eV
Mg2+ ionic-activity shift: -0.0138 eV
MgO diffusion-limited rate: 604 nm/min
Acid consumed by MgO film: 12.6 %
Barrier shift if 1% sites active: 0.118 eV
Assumed proton barrier mode: 1500 cm^-1
Wigner tunnelling factor: 3.18
Equivalent tunnelling barrier shift: 0.0297 eV
Silica acid rate estimated at 80 C: 0.00161 nm/min
\end{verbatim}
